\section*{Sample size for Monte Carlo simulation of thermionic flow over a barrier}

\section*{Problem}

A contact at temperature $T=300$ K injects electrons towards a potential barrier whose top lies $V_0=0.4$ eV above the band edge of the contact. A forward Monte Carlo simulation draws electrons at the contact, follows each one without collisions, and counts those that pass the top. All electrons carry equal statistical weight.

\begin{enumerate}
\item[(a)] What fraction of the injected electrons passes?
\item[(b)] How many must be injected for a relative standard deviation of one percent in the one-way current? How does this number change with barrier and temperature?
\item[(c)] What changes if electrons are drawn from the velocity distribution in the volume of the contact, or if the net current between two contacts is wanted?
\item[(d)] For a GaAs diode with such a barrier, how far do degeneracy, quantum transmission and scattering move the answer?
\end{enumerate}

In (a) to (c) the electrons are classical, independent and nondegenerate. The potential energy $U(x)$ depends on $x$ alone, is zero at the contact and has its maximum $V_0$ at the top. The band structure $E(\mathbf k)$ is the same everywhere.

\section*{(a) The passing fraction}

Electrons cross the contact plane at a rate proportional to their density in $\mathbf k$ space times their velocity along $x$:
\begin{equation}
dJ\propto v_x\,e^{-E(\mathbf k)/k_BT}\,d^3k,\qquad
v_x=\frac1\hbar\frac{\partial E}{\partial k_x}>0 .
\end{equation}
The factor $v_x$ is there because fast electrons reach the plane more often than slow ones of equal density.

Fix the transverse wavevector $\mathbf k_\perp$. Let $E_m(\mathbf k_\perp)$ be the lowest band energy at this $\mathbf k_\perp$, and define $w=E-E_m$, the energy available for motion along $x$. We assume that $E$ rises steadily from this minimum as $k_x$ grows, over the energies that matter. Then $v_x\,dk_x=dE/\hbar=dw/\hbar$, and
\begin{equation}
dJ\propto d^2k_\perp\,e^{-E_m(\mathbf k_\perp)/k_BT}\;e^{-w/k_BT}\,dw .
\label{flux}
\end{equation}
The velocity has cancelled the density of states along $x$. Whatever $\mathbf k_\perp$ is, $w$ has the normalized distribution $e^{-w/k_BT}/k_BT$.

Since $U$ depends on $x$ alone, both $\mathbf k_\perp$ and $E+U$ are conserved. At position $x$ the energy left for motion along $x$ is $w-U(x)$. If $w<V_0$, this falls to zero before the top and the electron turns back; if $w>V_0$, it stays positive and the electron passes. With $\eta=V_0/k_BT$,
\begin{equation}
p=\int_{V_0}^{\infty}e^{-w/k_BT}\,\frac{dw}{k_BT}=e^{-\eta}.
\label{p}
\end{equation}
No mass appears, so the result also holds for anisotropic masses tilted against the barrier and for nonparabolic bands. For the numbers given, $k_BT=0.02585$ eV, so
\begin{equation}
\eta=\frac{0.4}{0.02585}=15.47,\qquad p=e^{-15.47}=1.91\times10^{-7}.
\end{equation}
One electron in about 5.2 million passes.

A uniform band is a real condition. Suppose that the mass is isotropic and falls from $m_c$ at the contact to $m_b$ at the top, with $r=m_c/m_b\ge1$. An electron with transverse energy $E_\perp$ at the contact has $rE_\perp$ at the top, because $\mathbf k_\perp$ is fixed. If the top remains the highest obstacle, passing requires $w>V_0+(r-1)E_\perp$. In two transverse dimensions $E_\perp$ is exponentially distributed with mean $k_BT$, so
\begin{equation}
p=e^{-\eta}\int_0^\infty e^{-s}e^{-(r-1)s}\,ds=\frac{e^{-\eta}}{r},\qquad s=\frac{E_\perp}{k_BT}.
\end{equation}
The required sample then grows by about the factor $r$.

\section*{(b) The number of injected electrons}

Let $b_i=1$ if electron $i$ passes and $b_i=0$ otherwise. Since $b_i^2=b_i$, its mean is $p$ and its variance is $p-p^2=p(1-p)$. For $N$ independent electrons the count $M=\sum_i b_i$ has mean $Np$ and variance $Np(1-p)$. The simulated current is the known injected current times $M/N$, so its relative standard deviation is that of $M$:
\begin{equation}
\varepsilon=\frac{\sqrt{Np(1-p)}}{Np}=\sqrt{\frac{1-p}{Np}} .
\end{equation}
Squaring and solving for $N$ gives
\begin{equation}
N=\frac{1-p}{p\,\varepsilon^2}=\frac{e^{\eta}-1}{\varepsilon^2}.
\label{N}
\end{equation}
With $e^\eta=5.24\times10^6$ and $\varepsilon=0.01$,
\begin{equation}
N=5.24\times10^6\times10^4\approx5.2\times10^{10}.
\end{equation}

The two factors have separate meanings. About $1/\varepsilon^2=10^4$ electrons must pass, and each passage costs $e^\eta$ injections. A run with a million injected electrons has an expected count of 0.19 and returns no passage at all with probability $e^{-0.19}=0.83$. Such a zero says little about the current.

One percent here means one standard deviation. If the error is to stay below one percent with 95 percent probability, the nearly Gaussian count must have a standard deviation smaller by the factor 1.96. This multiplies $N$ by $1.96^2$ and gives $2.0\times10^{11}$.

Table 1 evaluates Eq.~(\ref{N}) at $\varepsilon=0.01$. The times assume a round rate of $10^6$ trajectories per second.

\begin{table}[h]
\centering
\caption{Injected electrons for one percent standard deviation.}
\begin{tabular}{ccccc}
\hline
$V_0$ (eV) & $T$ (K) & $\eta$ & $N$ & time\\
\hline
0.2 & 300 & 7.7 & $2.3\times10^{7}$ & 23 s\\
0.3 & 300 & 11.6 & $1.1\times10^{9}$ & 18 min\\
0.4 & 300 & 15.5 & $5.2\times10^{10}$ & 15 h\\
0.5 & 300 & 19.3 & $2.5\times10^{12}$ & 29 days\\
0.4 & 250 & 18.6 & $1.2\times10^{12}$ & 13 days\\
0.4 & 350 & 13.3 & $5.8\times10^{9}$ & 1.6 h\\
0.4 & 400 & 11.6 & $1.1\times10^{9}$ & 18 min\\
0.4 & 77 & 60.3 & $1.5\times10^{30}$ & $5\times10^{16}$ years\\
\hline
\end{tabular}
\end{table}

The rows for 0.3 eV at 300 K and 0.4 eV at 400 K agree because they share the same $\eta$. For $\eta\gg1$, Eq.~(\ref{N}) gives $\ln N\simeq V_0/k_BT-2\ln\varepsilon$, hence
\begin{equation}
\frac{\partial\ln N}{\partial V_0}=\frac1{k_BT},\qquad
\frac{\partial\ln N}{\partial T}=-\frac{\eta}{T}.
\end{equation}
At 300 K, each further 0.1 eV multiplies $N$ by 48, and 10 meV multiplies it by 1.47. In the opposite limit $\eta\ll1$, $e^\eta-1\simeq\eta$ and $N\simeq\eta/\varepsilon^2$. This vanishes with the barrier: when every injected electron passes, the count does not fluctuate at fixed $N$.

The same exponential limits the use of a precise count. Since $p\propto e^{-V_0/k_BT}$, an error of $0.01\,k_BT=0.26$ meV in the barrier already shifts the current by one percent. More electrons reduce the statistical error but not this one.

The large $N$ belongs to the sampling method. In the ballistic problem, electrons with $w<w_0<V_0$ cannot pass. One may therefore inject electrons with $w>w_0$ alone and multiply the result by their known flux fraction $e^{-w_0/k_BT}$. The remaining passing probability is $e^{-(V_0-w_0)/k_BT}$. For $w_0=0.3$ eV it is $1/47.85$, and Eq.~(\ref{N}) gives $N=(47.85-1)\times10^4\approx4.7\times10^5$ for the same one percent.

\section*{(c) Other sampling and the net current}

\paragraph{Volume sampling.} Take a parabolic band with the barrier normal along a principal axis, mass $m$ along $x$, and $u=v_x/\sqrt{k_BT/m}$. The forward-moving electrons in the contact volume have the density $\sqrt{2/\pi}\,e^{-u^2/2}$ for $u>0$. The threshold is $u=b=\sqrt{2\eta}$. To represent a flux, each passing electron must be counted with weight $u$. The mean contribution per electron is
\begin{equation}
m_1=\sqrt{\frac2\pi}\int_b^\infty u\,e^{-u^2/2}du=\sqrt{\frac2\pi}\,e^{-\eta}.
\end{equation}
Division by the total flux $\sqrt{2/\pi}$ returns $p$, so the estimate is unbiased. For the second moment, integrate by parts with $u\,e^{-u^2/2}du=-d(e^{-u^2/2})$:
\begin{align}
m_2&=\sqrt{\frac2\pi}\int_b^\infty u^2e^{-u^2/2}du\nonumber\\
&=\sqrt{\frac2\pi}\left[b\,e^{-\eta}+\sqrt{\frac\pi2}\,\mathrm{erfc}\sqrt\eta\right].
\end{align}
The relative variance per electron is $m_2/m_1^2-1$, so
\begin{equation}
N_{\rm vol}=\frac1{\varepsilon^2}\left\{\sqrt{\frac\pi2}\,e^{2\eta}
\left[b\,e^{-\eta}+\sqrt{\frac\pi2}\,\mathrm{erfc}\sqrt\eta\right]-1\right\}.
\end{equation}
This gives $3.8\times10^{11}$, which is 7.2 times the number for flux-weighted injection. The reason is the scarcity of fast electrons in the volume: the fraction above threshold is $\mathrm{erfc}\sqrt\eta=2.65\times10^{-8}$, or $0.139\,p$. About $10^4$ passing electrons are still needed, and $1/0.139=7.2$. If the weights are left out, the passing fraction itself comes out as $0.139\,p$, an error that no increase of $N$ removes.

\paragraph{Net current.} Let two equal contacts each inject $N$ electrons. A bias $V$ raises the barrier seen from the second contact to $V_0+eV$, while $V_0$ seen from the first is held fixed. With $\beta=e^{-eV/k_BT}$ the passing probabilities are $p$ and $\beta p$. For $p\ll1$ the difference of the two independent counts has mean $Np(1-\beta)$ and variance $Np(1+\beta)$. Therefore
\begin{equation}
N=\frac{1+\beta}{(1-\beta)^2}\,\frac{1}{p\,\varepsilon^2}\quad\text{per contact}.
\end{equation}
At $eV=k_BT$, $\beta=0.368$ and the first factor is 3.4. It diverges as $V\to0$, where the mean difference vanishes but its fluctuations do not. For $eV\gg k_BT$ it tends to one, and the one-way estimate applies.

\section*{(d) A GaAs planar-doped barrier diode}

In this diode a thin sheet of acceptors inside undoped GaAs raises a nearly triangular barrier between two n-type contacts. We take rough values for this regime: arms of 50 and 200 nm on the injecting and far sides, contacts doped to $10^{17}$ cm$^{-3}$ and fully ionized, mass $0.067\,m_e$ and mobility 6000 cm$^2$/Vs. The barrier is idealized as a triangle between flat contacts, which gives fields of 80 and 20 kV/cm in the arms. Real contacts of this doping would partly deplete. If the top stays 0.4 eV above the band edge deep in the contact, about 0.13 eV of the rise on the injecting side then lies inside the contact, and the fields near the top are about 54 and 18 kV/cm, with mobile electrons included in the electrostatics and a relative permittivity of 12.9. At 300 K this lowers the quantum factor found below by about three percent and the scattering factor by about one percent. Each effect below is a factor on $p$; for $p\ll1$, $N$ is divided by it.

\paragraph{Degeneracy.} Let $y=e^{\mu/k_BT}$, with the Fermi level $\mu$ measured from the contact band edge. For $y<1$ the Fermi function expands as
\begin{equation}
\frac1{1+y^{-1}e^{E/k_BT}}=\sum_{j\ge1}(-1)^{j+1}y^je^{-jE/k_BT}.
\end{equation}
Each term is a Maxwellian at temperature $T/j$. Density scales as $T^{3/2}$, so
\begin{equation}
\frac n{N_c}=y-\frac{y^2}{2^{3/2}}+\frac{y^3}{3^{3/2}}-\dots,\quad
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
Here $N_c=4.35\times10^{17}$ cm$^{-3}$ and $n/N_c=0.230$. Solving numerically gives $\mu/k_BT=-1.39$ and $y=0.249$.

The injected flux is an integral over both $w$ and $E_\perp$, so its $j$th term carries $1/j^2$. Above the barrier $y$ is replaced by $ye^{-\eta}$, and the first term suffices. The factor on $p$ is
\begin{equation}
\frac{y}{y-y^2/4+y^3/9-\dots}=1.06 .
\end{equation}
The Pauli principle limits the occupation of slow states but hardly affects the tail, so the tail is a larger share of the injected flux. In a strongly degenerate contact, with $z=\mu/k_BT\gg1$ but $\eta-z\gg1$, the injected flux in the same units tends to $\int_0^z(z-t)\,dt=z^2/2$. The factor becomes $2e^z/z^2$, and the nondegenerate estimate fails.

\paragraph{Quantum transmission.} Let $\mathcal T(w)$ be the transmission probability of the barrier. The average over injected electrons, divided by $e^{-\eta}$, is
\begin{align}
Q&=\int_0^\infty\mathcal T(w)\,e^{(V_0-w)/k_BT}\frac{dw}{k_BT}=1+G-L,\\
G&=\int_0^{V_0}\mathcal T\,e^{(V_0-w)/k_BT}\frac{dw}{k_BT},\\
L&=\int_{V_0}^\infty(1-\mathcal T)\,e^{(V_0-w)/k_BT}\frac{dw}{k_BT}.
\end{align}
The 1 is the classical part, $\mathcal T=1$ above the top. Numerov integration of the Schr\"odinger equation for the triangle with flat contacts gives $\mathcal T=0.049$, $0.71$ and $0.96$ at $w=0.38$, $0.40$ and $0.42$ eV. Integration over 0.1 to 0.9 eV gives a tunnelling gain $G=0.36$ and a reflection loss $L=0.08$, hence $Q=1.28$. This is for a parabolic band; a nonparabolicity of 0.64 eV$^{-1}$ raises $Q$ by about 0.01 at zero transverse wavevector.

At 77 K the integrand 20 meV below the top, $0.049\,e^{3.01}=1.0$, exceeds its value of 0.71 at the top. Tunnelling then carries much of the current, so the last row of Table 1 is a classical figure that does not describe this diode.

\paragraph{Scattering.} Suppose that collisions obey detailed balance with the lattice. Let $R(v)$ be the probability that an electron at the top with velocity $v$ along $x$ finally leaves through the far contact. In the steady state fed by the injecting contact alone, the distribution at the top is the equilibrium one, $f_{\rm eq}$, times the probability of having come from that contact. By time reversal this probability equals that of leaving there after starting with $-v$, which is $1-R(-v)$. The net flux at the top is
\begin{align}
J&=\int_{-\infty}^{\infty}v f_{\rm eq}(v)\,[1-R(-v)]\,dv\nonumber\\
&=\int_0^\infty v f_{\rm eq}(v)\,[R(v)-R(-v)]\,dv .
\end{align}
The second line follows from $v\to-v$ in the negative half, where the ones cancel. Since $f_{\rm eq}$ at the top is $e^{-\eta}$ times that at the contact, $p=\kappa e^{-\eta}$, where $\kappa$ is the flux-weighted mean of $R(v)-R(-v)$. Without collisions $R(v)=1$ and $R(-v)=0$ for $v>0$, so $\kappa=1$.

As a model, let collisions occur at a constant rate $1/\tau$ and redraw the velocity from the Maxwellian. The mobility gives $\tau=\mu_em/e=0.23$ ps, with $\mu_e$ the mobility. At the thermal speed $\sqrt{k_BT/m}=2.6\times10^7$ cm/s this is a path of 60 nm. The potential falls by $k_BT$ within 3.2 nm on one side of the top and 12.9 nm on the other, both much shorter. Following 40\,000 electrons from the top in each direction gives $\kappa=0.95$. Real polar-phonon scattering depends on energy and angle, so this is an estimate.

\paragraph{The diode beside the model.} If the three factors are treated as independent, their product is $1.06\times1.28\times0.95=1.29$, and $N$ falls from $5.2\times10^{10}$ to about $4.1\times10^{10}$. Tunnelling is the largest of the three. The upper conduction valleys, roughly 0.29 eV higher with a density-of-states mass near $0.56\,m_e$, hold a fraction $(0.56/0.067)^{3/2}e^{-0.29/k_BT}=3\times10^{-4}$ of the lowest valley's density and can be ignored in the contact. Uncertainty in the barrier matters more: a rise of 10 meV, whether from the acceptor dose or from bias, changes $N$ by 47 percent, and operation at 350 K instead of 300 K lowers it ninefold. If the temperature is known and the barrier is known to within 20 meV, which is a factor of 2.2 in $N$, the estimate for such a diode with a laterally uniform barrier is therefore good to within a factor of about three. Randomly placed acceptors make the barrier vary across the sheet, an effect not included here. The leading digit of $N$ is not reliable, because a small relative error in the barrier appears in $N$ multiplied by about $\eta\approx15$.
